\section*{Equal biaxial stress and slip systems in c-plane nitride films}

\section*{Question}

Why does equal biaxial stress in a c-plane wurtzite nitride film fail to drive basal or prismatic slip, and is an inclined pyramidal plane enough to make glide relaxation possible?

\section*{Answer}

\subsection*{The mechanism: what slip would have to change}

A film held to a substrate with a different lattice spacing is stretched or squeezed equally in all directions of the interface. To relax it, plastic flow must change the film's in-plane \emph{area}. Glide preserves volume, so a change of area must be paid for by a change of thickness. Material therefore has to be displaced partly along the film normal, and on planes that are not parallel to that normal.

Basal slip slides horizontal layers over each other and leaves the dimensions within each layer unchanged. Prismatic slip takes place on vertical planes. If its displacement is horizontal, it changes the shape of an in-plane figure but not its area; if its displacement is vertical, it produces no in-plane strain. Neither does what equal misfit requires. An inclined plane can, provided that the displacement on it has a vertical part. This second condition depends on the Burgers vector.

\subsection*{The stress in the film}

Let $z$ lie along the c axis, which is also the film normal. The film is flat, laterally uniform and free at its top surface. Strains are small, and tension is positive. The equal in-plane elastic strain is $\varepsilon_{xx}=\varepsilon_{yy}=e$, with $\varepsilon_{xy}=0$. For a hexagonal crystal,
\begin{align}
\sigma_{xx}&=C_{11}\varepsilon_{xx}+C_{12}\varepsilon_{yy}+C_{13}\varepsilon_{zz},\\
\sigma_{zz}&=C_{13}(\varepsilon_{xx}+\varepsilon_{yy})+C_{33}\varepsilon_{zz},
\end{align}
and $\sigma_{yy}$ follows by exchanging $x$ and $y$. The shear stresses are $\sigma_{xz}=2C_{44}\varepsilon_{xz}$, $\sigma_{yz}=2C_{44}\varepsilon_{yz}$ and $\sigma_{xy}=(C_{11}-C_{12})\varepsilon_{xy}$.

The free surface requires $\sigma_{zz}=\sigma_{xz}=\sigma_{yz}=0$. The first condition gives $\varepsilon_{zz}=-2C_{13}e/C_{33}$; the other two remove the out-of-plane shears. Inserting $\varepsilon_{zz}$ into $\sigma_{xx}$,
\begin{equation}
\sigma_{xx}=\sigma_{yy}=s=\left(C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}}\right)e .
\end{equation}
All other components vanish, so with $\mathbf I$ the unit tensor
\begin{equation}
\boldsymbol\sigma=s(\mathbf I-\hat{\mathbf z}\hat{\mathbf z}).
\end{equation}

\subsection*{The resolved shear stress}

A slip system has a unit plane normal $\mathbf n$ and a unit slip direction $\boldsymbol\beta=\mathbf b/|\mathbf b|$, where $\mathbf b$ is the Burgers vector. The slip direction lies in the plane, so $\mathbf n\cdot\boldsymbol\beta=0$. The shear stress that drives glide is
\begin{align}
\tau&=\mathbf n\cdot\boldsymbol\sigma\cdot\boldsymbol\beta
=s(\mathbf n\cdot\boldsymbol\beta-n_z\beta_z)\nonumber\\
&=-s\,n_z\beta_z .
\label{tau}
\end{align}
The in-plane isotropy of the stress leaves no other term. Two factors must both differ from zero:
\begin{itemize}
\item Basal slip has $\beta_z=0$, because its displacement is horizontal.
\item Prismatic slip has $n_z=0$, because its plane is vertical. This holds for every Burgers vector in that plane.
\item Pyramidal slip has $n_z\neq0$, but is still undriven if $\beta_z=0$.
\end{itemize}

Crystal indices make the last point sharp. Take $\mathbf b=u\mathbf a_1+v\mathbf a_2+w\mathbf c$, with $\mathbf a_1$ and $\mathbf a_2$ at $120^\circ$. A plane $(hkil)$, with $i=-h-k$, has the normal vector $\mathbf g=h\mathbf a_1^*+k\mathbf a_2^*+l\mathbf c^*$, where the starred vectors are reciprocal to the lattice vectors without a factor $2\pi$. Then $\mathbf g\cdot\mathbf c=l$ gives $g_z=l/c$, while $b_z=wc$. Hence
\begin{equation}
\tau=-s\,\frac{l}{c|\mathbf g|}\,\frac{wc}{|\mathbf b|}
=-\frac{s\,l\,w}{|\mathbf g||\mathbf b|}.
\label{lw}
\end{equation}
With $\mathbf a_1$ along $x$, the horizontal part of $\mathbf g$ is $(h,(h+2k)/\sqrt3)/a$. Squaring it and adding $g_z^2$,
\begin{equation}
|\mathbf g|^2=\frac{4(h^2+hk+k^2)}{3a^2}+\frac{l^2}{c^2}.
\end{equation}
Similarly, $|\mathbf b|^2=a^2(u^2+v^2-uv)+w^2c^2$.

Consider the Burgers vectors of types a, c and a+c. Type a has $w=0$ and is undriven on every plane. Type c has $u=v=0$, so the condition $hu+kv+lw=0$ for lying in the plane forces $l=0$: it can glide only on vertical planes, where it is undriven. What remains is a+c on an inclined plane. \textbf{An inclined pyramidal plane is necessary, but not sufficient.}

\subsection*{How large the drive can be}

If the plane makes an angle $\theta$ with the c-plane, then $|n_z|=\cos\theta$. A unit vector in that plane has a vertical component of at most $\sin\theta$. Therefore $|\tau/s|\le\sin\theta\cos\theta\le1/2$.

For $(11\bar22)$ we have $h=k=1$ and $l=2$, so
\begin{equation}
|\mathbf g|^2=\frac4{a^2}+\frac4{c^2}
=\frac{4(a^2+c^2)}{a^2c^2}.
\end{equation}
The vector $\mathbf b=-\mathbf a_1-\mathbf a_2+\mathbf c$ lies in this plane, since $-1-1+2=0$. Its length is $\sqrt{a^2+c^2}$. With $w=1$, Eq.~(\ref{lw}) becomes
\begin{equation}
\tau=-s\,m,\qquad m=\frac{ac}{a^2+c^2}.
\label{m}
\end{equation}

For an example, take round model parameters in the rough regime of a compressed InGaN layer on GaN: $a=0.32$ nm, $c=0.52$ nm, $e=-1\%$ and thickness $h_f=100$ nm. The elastic constants $C_{11},C_{12},C_{13},C_{33},C_{44}$ are 370, 140, 100, 390 and 100 GPa. The biaxial modulus is $370+140-2(100)^2/390=458.7$ GPa, so $s=-4.59$ GPa. The normal strain is $+0.51\%$: the squeezed film thickens.

Equation~(\ref{m}) gives $m=0.1664/0.3728=0.446$, close to the upper bound of $1/2$, and $\tau=2.05$ GPa. For a+c slip on $\{10\bar11\}$ and $\{11\bar21\}$, the values of $|\tau/s|$ are 0.40 and 0.25. By contrast, a-type slip on $\{10\bar11\}$ and $\{10\bar12\}$ gives zero, although these planes are inclined. Among the families calculated here, $\{11\bar22\}$ has the largest resolved shear. That ranks the drive, not the ease of slip.

\subsection*{The same result from energy}

Suppose slip produces a shear $\gamma$, spread uniformly through the film. The plastic strain is $\gamma\mathbf P$, with
\begin{equation}
\mathbf P=\tfrac12(\boldsymbol\beta\mathbf n+\mathbf n\boldsymbol\beta),\qquad
P_{xx}+P_{yy}=-P_{zz}=-n_z\beta_z .
\end{equation}
The second relation follows from $\operatorname{tr}\mathbf P=\mathbf n\cdot\boldsymbol\beta=0$. The factor that fixes the driving stress is thus also the factor that fixes the area change.

The substrate holds the total in-plane strain fixed, so slip changes the in-plane elastic strain by $-\gamma P_{\alpha\beta}$, where the Greek subscripts run over $x,y$. Stress components with a $z$ index vanish and do no work. For the elastic energy density $W$ at the start of slip,
\begin{equation}
\frac{dW}{d\gamma}=-\sum_{\alpha,\beta=x,y}\sigma_{\alpha\beta}P_{\alpha\beta}=-\tau .
\end{equation}

Basal slip has no in-plane part of $\mathbf P$ and leaves $W$ unchanged. For prismatic a-slip, choose axes along $\mathbf n$ and $\boldsymbol\beta$. The new elastic shear is $\varepsilon_{xy}=-\gamma/2$, and the extra energy is
\begin{equation}
\Delta W=\tfrac12(2\sigma_{xy}\varepsilon_{xy})
=(C_{11}-C_{12})\frac{\gamma^2}{4}.
\end{equation}
At $\gamma=0.01$ this is $230\times10^{-4}/4$ GPa, or 5.75 MJ/m$^3$. Such uniform slip would \emph{store} energy.

For the $\{11\bar22\}$ system, the in-plane plastic strain is $-m\gamma$ along one horizontal direction. The elastic strain there becomes $e+m\gamma$. Eliminating $\varepsilon_{zz}$ gives the stiffness $A=C_{11}-C_{13}^2/C_{33}$ for strain along one in-plane direction, and
\begin{equation}
\Delta W=s\,m\gamma+\tfrac12A(m\gamma)^2 .
\end{equation}
At the same $\gamma$, the two terms are $-20.5$ and $+3.4$ MJ/m$^3$, for a net change of $-17.0$ MJ/m$^3$. The initial energy density is $s e=45.9$ MJ/m$^3$.

\subsection*{What a moving dislocation feels}

The force per unit length on a dislocation with unit line direction $\boldsymbol\xi$ is $\mathbf F=(\boldsymbol\sigma\mathbf b)\times\boldsymbol\xi$. Within the slip plane, the direction normal to the line is $\mathbf n\times\boldsymbol\xi$. Since $\mathbf n\cdot\boldsymbol\xi=0$,
\begin{align}
\mathbf F\cdot(\mathbf n\times\boldsymbol\xi)
&=(\mathbf n\cdot\boldsymbol\sigma\mathbf b)(\boldsymbol\xi\cdot\boldsymbol\xi)
-(\boldsymbol\xi\cdot\boldsymbol\sigma\mathbf b)(\mathbf n\cdot\boldsymbol\xi)\nonumber\\
&=\tau|\mathbf b| .
\end{align}
The glide force does not depend on how the line runs in its plane. Bending an undriven dislocation does not make it driven.

There is nevertheless a force outside the slip plane. Put an a-type edge dislocation in the film, just above the interface, with $\mathbf b=a\hat{\mathbf x}$ and $\boldsymbol\xi=\hat{\mathbf y}$. Then
\begin{equation}
\mathbf F=sa\,\hat{\mathbf x}\times\hat{\mathbf y}=sa\,\hat{\mathbf z}.
\end{equation}
Its magnitude is $4.59\times0.32=1.47$ N/m, but it is perpendicular to the basal glide plane. All of its Burgers vector lies across the line and parallel to the interface, and with this sign the extra half-plane lies below the line, so it would relieve the compression of the film efficiently. The opposite sign of $\mathbf b$ would add to the compression and is pushed upward. In the compressed film ($s<0$) the force points down, so it drives the line to climb towards the interface, which requires atoms to be added or removed. At the interface the misfit stress ends, and the line can stay there. The absence of basal glide is therefore not a proof that a-type misfit dislocations cannot form.

Now let an a+c dislocation thread through the film on $\{11\bar22\}$. As it advances by $dx$, it leaves a length $dx$ of misfit line at the interface and sweeps an area $h_f\,dx/\sin\theta$. The work per unit length of new line is
\begin{equation}
\frac{|\tau||\mathbf b|h_f}{\sin\theta}
=|s|h_f|b_z|\frac{\cos\theta}{\sin\theta}
=|s|h_fa .
\label{work}
\end{equation}
The last step uses $|b_z|=c$ and $\tan\theta=(2/a)/(2/c)=c/a$, the ratio of the horizontal to the vertical part of $\mathbf g$. Here $\theta=58.4^\circ$, and the work is $4.59\times100\times0.32\approx147$ nN.

The length $a$ in Eq.~(\ref{work}) has a direct meaning. The horizontal part of $\mathbf b$ has length $a$ and is parallel to the horizontal part of $\mathbf g$. The misfit line is perpendicular to both, so it is pure edge, and $a$ is its misfit-relieving component.

\subsection*{How much slip removes the misfit}

One $\{11\bar22\}$ variant relieves strain along one horizontal unit vector $\mathbf t$. The six variants have $\mathbf t$ spaced by $60^\circ$, for which $\sum\mathbf t\mathbf t=3\mathbf I_2$, with $\mathbf I_2$ the in-plane unit tensor. Equal slip on all six gives the in-plane plastic strain $-3m\gamma\mathbf I_2$. Setting this equal to $e\mathbf I_2$,
\begin{equation}
\gamma=-\frac{e}{3m}=\frac{0.01}{3\times0.446}=0.0075 .
\end{equation}

Opposite variants share a line direction, so the interface holds three sets of parallel lines. If lines in each set are $S$ apart, each set relieves $a/S$ along its $\mathbf t$. Three directions at $60^\circ$ give $\sum\mathbf t\mathbf t=\tfrac32\mathbf I_2$. Thus
\begin{equation}
\frac{3a}{2S}=|e|,\qquad S=\frac{3\times0.32}{2\times0.01}=48\ \text{nm}.
\end{equation}
This is the spacing for complete relief of the mean strain, not a prediction that a film reaches it.

\subsection*{When the zeros disappear}

\paragraph{Miscut and inclined growth.} If the film normal is $\hat{\mathbf m}$ and the stress is still equal biaxial, the same algebra gives $\tau=-s(\mathbf n\cdot\hat{\mathbf m})(\boldsymbol\beta\cdot\hat{\mathbf m})$. For a tilt $\delta$ toward an a direction, the basal shear is $|s|\sin\delta\cos\delta$. At $\delta=0.5^\circ$ it is 40 MPa, about 2\% of the pyramidal value. Prismatic c-slip also reaches 40 MPa on $\{11\bar20\}$ (35 MPa on $\{10\bar10\}$), while prismatic a-slip reaches only $\sqrt3\,|s|\sin^2\delta/4=0.15$ MPa. If the in-plane strain, rather than the stress, is kept equal in the tilted film, elastic anisotropy makes the stress slightly unequal and this last value becomes 0.23 MPa, as in the output. A large tilt can make basal slip strongly driven: within this equal-stress formula, the factor reaches $1/2$ at $45^\circ$. If the in-plane strain is instead kept equal to $e$, elastic anisotropy lowers the basal shear at this tilt to about $0.39|s|$, with $s$ the c-plane value.

\paragraph{Unequal stress.} Let the principal stresses be $s(1\pm d/2)$ along $x$ and $y$. For a vertical plane whose normal is at angle $\phi$ to $x$, horizontal slip has $|\tau|=\tfrac12d|s||\sin2\phi|$. With $\mathbf a_1$ along $x$, the $\{10\bar10\}$ normals lie at $30^\circ$, $90^\circ$ and $150^\circ$, so the largest value is $\sqrt3\,d|s|/4$. For $d=0.05$ this is 99 MPa. Basal slip remains undriven, because the stress still has no component with a $z$ index.

\paragraph{Edges.} At a free side wall, the in-plane stress component normal to the wall must fall to zero. Force balance requires the interface to carry a total shear force $|s|h_f$ per unit length of edge. If this is transferred over an assumed distance $5h_f$, the mean basal shear is $|s|/5=0.92$ GPa. This is an upper estimate for that distance, because the shear has a long tail. For a film and a thick substrate with the same elastic constants, about 81\% of the force is transferred within $5h_f$ if the wall ends at the substrate surface, and about 63\% if it also cuts the substrate; the means are then 0.74 and 0.58 GPa. The shear is largest close to the wall: averaged over the first $0.1h_f$ it is about 5 GPa in the first geometry and about 1.4 GPa in the second. Cracks, pits and islands also break lateral uniformity, so the zeros cannot be applied close to them.

\paragraph{Effects that leave the zeros intact.} An equal thermal strain changes $s$ but not the form of the stress. An expansion difference of $10^{-6}$ K$^{-1}$ over 700 K gives 0.07\% strain and 0.32 GPa. A field $E$ of 1 MV/cm along c, with assumed piezoelectric constants $e_{31}=-0.4$ and $e_{33}=0.7$ C/m$^2$, shifts $s$ by $(C_{13}e_{33}/C_{33}-e_{31})E=0.058$ GPa. Using the strained $c/a$ ratio changes $m$ from 0.446 to 0.443.

\subsection*{Driven does not mean active}

The new misfit line costs energy. In isotropic elasticity, the shear stress of an edge dislocation on its slip plane is $G|\mathbf b|/[2\pi(1-\nu)r]$, with shear modulus $G$ and Poisson ratio $\nu$. Half its work over the displacement $|\mathbf b|$, integrated from a core distance $|\mathbf b|$ to $h_f$, gives
\begin{equation}
E_{\rm line}\approx\frac{G|\mathbf b|^2}{4\pi(1-\nu)}\ln\frac{h_f}{|\mathbf b|}.
\end{equation}
With $G=100$ GPa, $\nu=0.25$ and $|\mathbf b|=0.61$ nm, this is 20 nN at 100 nm, well below the 147 nN supplied. The two balance near 6 nm. That thickness is rough, because it depends on the chosen core cutoff and on isotropic elasticity. With the anisotropic constants $C_{ij}$ used above, the line energy becomes 24 nN and the balance moves to about 8 nm; halving the core cutoff moves it to about 9 nm in the isotropic case and 12 nm in the anisotropic case.

Lattice friction is a separate obstacle. As an illustration, assume a glide barrier of 3 eV and an activation volume $a^2|\mathbf b|=0.0625$ nm$^3$. The stress then supplies 0.80 eV. The Boltzmann factor for the remaining barrier is about $8\times10^{-12}$ at 1000 K and $10^{-37}$ at 300 K. With an assumed attempt rate of $10^{13}$ s$^{-1}$, this means roughly 80 successful jumps per second at 1000 K and about $10^{-24}$ per second at 300 K. With these assumed inputs and the full misfit stress, an existing dislocation could glide at 1000 K but would be frozen at room temperature. The rate falls steeply as the film relaxes, and the estimate says nothing about how dislocations nucleate.

\subsection*{Beside a real layer}

A misfit of about 1\% corresponds roughly to InGaN with one tenth indium on GaN. The 100 nm thickness suits a thick layer; it is far above the few nanometres typical of a light-emitting quantum well. The rough break-even thickness found here belongs to 1\% misfit and should not be carried over to a well with more indium: a somewhat larger misfit lowers it, but above about 1.6\% the simple line-energy formula gives no balance at any thickness, because the thicknesses involved are then too close to the core cutoff. That limit belongs to the formula, not to the film: it moves to about 1.9\% with anisotropic elasticity and to about 3.2\% with half the cutoff. Real layers break the assumption of lateral uniformity at pits, steps and mesa edges. At a side wall through the full layer, the basal shear at the interface averages about 0.6 to 0.75 GPa over a distance $5h_f$, roughly a third of the pyramidal value, and is larger close to the wall. That estimate does not cover shallow pits or surface steps. The selection of a+c pyramidal glide therefore applies to the uniform interior of a c-plane film, and to glide rather than climb. The numerical output below lists the values used.

\section*{Values computed for the example and the checks}
\begin{verbatim}
a, c: 0.32, 0.52 nm; thickness: 100 nm
C11 C12 C13 C33 C44: 370 140 100 390 100 GPa
in-plane strain e: -1.00 %
out-of-plane strain: 0.513 %
biaxial modulus: 458.7 GPa
biaxial stress s: -4.587 GPa
slip family, Burgers type, number of systems, |tau/s|:
  basal {0001}, a: 3, 0.0000
  prism {10-10}, a: 3, 0.0000
  prism {10-10}, c: 3, 0.0000
  prism {10-10}, a+c: 6, 0.0000
  prism {11-20}, c: 3, 0.0000
  pyram {10-11}, a: 6, 0.0000
  pyram {10-11}, a+c: 12, 0.4005
  pyram {10-12}, a: 6, 0.0000
  pyram {11-21}, a+c: 12, 0.2505
  pyram {11-22}, a+c: 6, 0.4464
plane/vector pairs in index sweep: 2064
elastic energy before slip: 45.87 MJ/m3
energy change at slip shear 0.01:
  basal a: 0.00 MJ/m3
  prismatic a: 5.75 MJ/m3
  pyramidal {11-22} a+c: -17.04 MJ/m3
climb force, a-type interface edge: 1.468 N/m
{11-22} plane angle to c-plane: 58.39 deg
a+c Burgers length: 0.6106 nm
in-plane edge component: 0.320 nm
{11-22} resolved shear: 2.047 GPa
work per length of misfit line: 146.8 nN
slip per variant for full relief: 0.00747
line spacing for full relief: 48.0 nm
miscut: 0.5 deg
  basal shear: 40.0 MPa
  prismatic shear, b=c: 40.0 MPa
  prismatic shear, b=a: 0.233 MPa
stress inequality 5 %: prismatic shear 99.3 MPa
edge, transfer over 5 h: mean basal shear 0.917 GPa
thermal: 1e-06 /K x 700 K
  strain 0.070 %, stress size 0.321 GPa
field 1 MV/cm, e31 -0.4, e33 0.7 C/m2: s shift 0.058 GPa
{11-22} |tau/s| with strained c/a: 0.4433
line energy inputs: G 100 GPa, nu 0.25
  line energy at film thickness: 20.2 nN
  break-even thickness, rough: 6.3 nm
glide barrier (illustrative): 3.0 eV
  activation volume: 0.0625 nm3
  work of stress on it: 0.80 eV
  Boltzmann factor at 1000 K: 8.1e-12
  Boltzmann factor at 300 K: 1.1e-37
\end{verbatim}
